# Degenerate Bloch Modes: Velocity Diagonalization and a Unitary Scattering Matrix: a program that tests the result

```python
"""Degenerate Bloch modes and unitarity of the scattering matrix.

Result under test: let B hold any basis of propagating lead modes with the
same Bloch factor lam. With J = B^+ (dH/dk) B and G = B^+ B, the solutions
of J c = v G c give modes B c whose flux-normalized scattering matrix is
unitary and retarded. Diagonalizing J without G can be unitary but wrong.

Symbols: H0 cell block, V hopping from cell n+1 to n, E energy (eV),
k wave number (1/a), lam = exp(i k), v velocity (eV a / hbar), a = hbar = 1.
The lead is a three-leg ladder, symmetric under exchange of its outer legs.
"""
import numpy as np
from scipy.linalg import eigh

TOL = 1e-6          # separates equal from different Bloch factors
e1, t1, g, w, d = 0.0, -1.0, 1.0, 0.3, 0.2


def lead(e2, t2):
    H0 = np.array([[e1, w, g], [w, e2, w], [g, w, e1]])
    V = np.array([[t1, d, 0], [0, t2, 0], [0, d, t1]])
    return H0, V


def bloch_modes(E, H0, V):
    """All Bloch factors and cell vectors from the companion matrix."""
    m = len(H0)
    Vi = np.linalg.inv(V)
    A = np.block([[np.zeros((m, m)), np.eye(m)],
                  [-Vi @ V.conj().T, Vi @ (E * np.eye(m) - H0)]])
    lam, X = np.linalg.eig(A)
    U = X[:m].astype(complex)
    return lam.astype(complex), U / np.linalg.norm(U, axis=0)


def flux(U, lam, V):
    """Bond-current form between modes."""
    P = U.conj().T @ V @ U
    return 1j * (P * lam[None, :] - lam.conj()[:, None] * P.conj().T)


def groups(lam):
    """Index sets of propagating modes with equal Bloch factor."""
    left = [i for i in range(len(lam)) if abs(abs(lam[i]) - 1) < TOL]
    out = []
    while left:
        s = [j for j in left if abs(lam[j] - lam[left[0]]) < TOL]
        out.append(s)
        left = [j for j in left if j not in s]
    return out


def cure(lam, U, V, use_overlap=True):
    """Diagonalize the velocity operator in each degenerate subspace."""
    lam, U = lam.copy(), U.copy()
    for s in groups(lam):
        B = U[:, s]
        lam[s] = np.mean(lam[s])
        J = flux(B, lam[s], V)
        G = B.conj().T @ B if use_overlap else np.eye(len(s))
        c = eigh((J + J.conj().T) / 2, G)[1]
        B = B @ c
        U[:, s] = B * np.exp(-1j * np.angle(B[0]))
    return lam, U


def remix(lam, U, V, C):
    """Replace each degenerate pair (faster mode first) by its mixture C."""
    U = U.copy()
    speed = np.abs(np.diag(flux(U, lam, V)))
    for s in groups(lam):
        if len(s) == 2:
            order = sorted(s, key=lambda i: -speed[i])
            U[:, s] = U[:, order] @ C
    return U


def scatter(E, H0, V, lam, U, device):
    """Mode matching; returns S, K_out, K_in, number of left-lead inputs."""
    m, N = len(H0), len(device)
    F = flux(U, lam, V)
    v = np.diag(F).real
    prop = np.abs(np.abs(lam) - 1) < TOL
    R = sorted(np.where(prop & (v > 0))[0], key=lambda i: -v[i])
    L = sorted(np.where(prop & (v < 0))[0], key=lambda i: v[i])
    oL = L + list(np.where(~prop & (np.abs(lam) > 1))[0])
    oR = R + list(np.where(~prop & (np.abs(lam) < 1))[0])
    assert len(oL) == m and len(oR) == m
    Vd = V.conj().T
    M = np.zeros(((N + 2) * m, (N + 2) * m), complex)
    rhs = np.zeros(((N + 2) * m, len(R) + len(L)), complex)

    def b(n):
        return slice(n * m, (n + 1) * m)
    M[b(0), b(0)] = V @ (U[:, oL] * lam[oL])
    M[b(0), b(1)] = -V
    rhs[b(0), :len(R)] = -V @ (U[:, R] * lam[R])
    for n in range(1, N + 1):
        M[b(n), b(n)] = E * np.eye(m) - device[n - 1]
        M[b(n), b(n - 1)] = -Vd @ (U[:, oL] if n == 1 else np.eye(m))
        M[b(n), b(n + 1)] = -V @ (U[:, oR] if n == N else np.eye(m))
    rhs[b(1), :len(R)] += Vd @ U[:, R]
    rhs[b(N), len(R):] += V @ U[:, L]
    M[b(N + 1), b(N + 1)] = Vd @ (U[:, oR] / lam[oR])
    M[b(N + 1), b(N)] = -Vd
    rhs[b(N + 1), len(R):] = -Vd @ (U[:, L] / lam[L])
    x = np.linalg.solve(M, rhs)
    amp = np.vstack([x[:len(L)], x[(N + 1) * m:(N + 1) * m + len(R)]])
    out, inc = L + R, R + L
    root = np.sqrt(np.abs(v))
    S = root[out][:, None] * amp / root[inc][None, :]

    def scaled(first, second, sign):
        K = np.zeros((len(first) + len(second),) * 2, complex)
        p = len(first)
        K[:p, :p] = sign * F[np.ix_(first, first)]
        K[p:, p:] = -sign * F[np.ix_(second, second)]
        q = root[first + second]
        return K / np.outer(q, q)
    return S, scaled(L, R, -1), scaled(R, L, 1), len(R)


def defect(S):
    return np.max(np.abs(S.conj().T @ S - np.eye(S.shape[1])))


def transmission(S, nR):
    return np.sum(np.abs(S[S.shape[0] - nR:, :nR])**2)


def green_transmission(E, H0, V, device, eta=1e-7):
    """Retarded Green function with decimated leads; uses no modes."""
    m, N = len(H0), len(device)
    z = (E + 1j * eta) * np.eye(m)

    def surface(A, B):
        es, eb = H0.astype(complex), H0.astype(complex)
        for _ in range(45):
            q = np.linalg.inv(z - eb)
            es = es + A @ q @ B
            eb = eb + A @ q @ B + B @ q @ A
            A, B = A @ q @ A, B @ q @ B
        return np.linalg.inv(z - es)
    Vd = V.conj().T
    sR = V @ surface(V, Vd) @ Vd
    sL = Vd @ surface(Vd, V) @ V
    A = np.zeros((N * m, N * m), complex)
    for n in range(N):
        A[n*m:(n+1)*m, n*m:(n+1)*m] = z - device[n]
        if n < N - 1:
            A[n*m:(n+1)*m, (n+1)*m:(n+2)*m] = -V
            A[(n+1)*m:(n+2)*m, n*m:(n+1)*m] = -Vd
    A[:m, :m] -= sL
    A[-m:, -m:] -= sR
    G1N = np.linalg.inv(A)[:m, -m:]
    gL, gR = 1j * (sL - sL.conj().T), 1j * (sR - sR.conj().T)
    return np.trace(gL @ G1N @ gR @ G1N.conj().T).real


def show(label, A):
    print(label, "; ".join(" ".join(f"{x:.5f}" for x in r)
                           for r in np.atleast_2d(A)))


angles = np.radians([15.0, 45.0])
C = np.array([np.cos(angles), np.sin(angles)])
pots = [np.diag([0.8, 0.0, -0.4]), np.diag([0.0, 0.5, 0.3])]
print(f"Outer legs (eV): onsite {e1}, hopping {t1}, mutual coupling {g}")
print(f"Outer-middle coupling (eV): same cell {w}, next cell {d}")
for n, p in enumerate(pots):
    print(f"Added potential, device cell {n+1} (eV):", np.diag(p))
print("Mixing angles odd->even (degrees):", np.degrees(angles).round(6))
rng = np.random.default_rng(4)

for name, e2, t2 in (("A", -1.14, -0.4), ("B", -1.74, 0.8)):
    H0, V = lead(e2, t2)
    device = [H0 + p for p in pots]
    # closed-form crossing of odd and even bands, checked by diagonalization
    cosk = (w*w + d*d - g*(e2 - e1 + g)) / (2*g*(t2 - t1) - 2*w*d)
    k0 = np.arccos(cosk)
    E0 = e1 - g + 2 * t1 * cosk

    def near(k):
        ev = np.linalg.eigvalsh(H0 + V*np.exp(1j*k) + V.T*np.exp(-1j*k))
        return np.sort(ev[np.argsort(np.abs(ev - E0))[:2]])
    assert np.max(np.abs(near(k0) - E0)) < 1e-12
    h = 1e-4
    slopes = (near(k0 + h) - near(k0 - h)[::-1]) / (2 * h)

    lam0, U0 = bloch_modes(E0, H0, V)
    lam, U = cure(lam0, U0, V)
    pair = [s for s in groups(lam)
            if abs(lam[s[0]] - np.exp(1j * k0)) < TOL][0]
    assert len(pair) == 2
    vel = np.sort(np.diag(flux(U, lam, V)).real[pair])
    assert np.allclose(vel, slopes, atol=1e-6)
    # propagating modes are flux-orthogonal to every other mode
    F = flux(U, lam, V)
    prop = np.abs(np.abs(lam) - 1) < TOL
    assert np.max(np.abs((F - np.diag(np.diag(F)))[prop])) < 1e-10
    # complex energy: the imaginary wave number is eta / velocity
    eta = 1e-5
    lz, _ = bloch_modes(E0 + 1j * eta, H0, V)
    kz = -1j * np.log(lz)
    kz = kz[np.argsort(np.abs(kz - k0))[:2]]
    vel_eta = np.sort(eta / kz.imag)
    assert np.allclose(vel_eta, vel, rtol=1e-3)

    S, Ko, Ki, nR = scatter(E0, H0, V, lam, U, device)
    T, Tg = transmission(S, nR), green_transmission(E0, H0, V, device)
    assert defect(S) < 1e-10
    assert abs(T - Tg) < 1e-5
    # cured probabilities are the limit from both sides of the crossing
    jump = 0.0
    for dE in (-1e-4, 1e-4):
        ln, Un = bloch_modes(E0 + dE, H0, V)
        Sn = scatter(E0 + dE, H0, V, ln, Un, device)[0]
        assert defect(Sn) < 1e-8
        jump = max(jump, np.max(np.abs(np.abs(Sn)**2 - np.abs(S)**2)))
    assert jump < 1e-3
    # any invertible mixture is cured to the same probabilities
    spread = 0.0
    for _ in range(20):
        Cr = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
        lr, Ur = cure(lam, remix(lam, U, V, Cr), V)
        Sr = scatter(E0, H0, V, lr, Ur, device)[0]
        spread = max(spread, np.max(np.abs(np.abs(Sr)**2 - np.abs(S)**2)))
    assert spread < 1e-8

    Um = remix(lam, U, V, C)
    Sm, Kom, Kim, nm = scatter(E0, H0, V, lam, Um, device)
    law = np.max(np.abs(Sm.conj().T @ Kom @ Sm - Kim))
    assert law < 1e-8 and defect(Sm) > 0.1
    lj, Uj = cure(lam, Um, V, use_overlap=False)
    Sj, _, _, nj = scatter(E0, H0, V, lj, Uj, device)
    Tj = transmission(Sj, nj)
    assert defect(Sj) < 1e-8
    if name == "A":
        assert abs(Tj - T) < 1e-8
        assert np.max(np.abs(np.abs(Sj)**2 - np.abs(S)**2)) > 1e-3
    else:
        assert abs(Tj - Tg) > 1e-2

    B = Um[:, pair]
    print(f"Case {name}: middle leg onsite {e2} eV, hopping {t2} eV")
    print(f"{name} crossing: cos k = {cosk:.5f}, k = {k0:.5f} 1/a, "
          f"E = {E0:.5f} eV")
    show(f"{name} cured velocities at +k (eV a/hbar):", vel)
    show(f"{name} band slopes by differences (eV a/hbar):", slopes)
    show(f"{name} velocities from decay at E+i*eta (eV a/hbar):", vel_eta)
    show(f"{name} evanescent |lambda|:", np.sort(np.abs(lam[~prop])))
    show(f"{name} mixed J at +k (eV a/hbar):", flux(B, lam[pair], V).real)
    show(f"{name} mixed overlap G at +k:", (B.conj().T @ B).real)
    show(f"{name} mixed modes, outgoing/incoming flux sums:",
         np.sum(np.abs(Sm)**2, axis=0))
    print(f"{name} unitarity defect: mixed {defect(Sm):.5f}, "
          f"J only {defect(Sj):.1e}, cured {defect(S):.1e}")
    print(f"{name} general flux-law residual, mixed: {law:.1e}")
    print(f"{name} transmission: mixed {transmission(Sm, nm):.6f}, "
          f"J only {Tj:.6f}")
    print(f"{name} transmission: cured {T:.6f}, Green function {Tg:.6f}")
    show(f"{name} cured |S|^2 rows:", np.abs(S)**2)
    show(f"{name} J-only |S|^2 rows:", np.abs(Sj)**2)
    print(f"{name} largest |S|^2 change at E +- 1e-4 eV: {jump:.1e}; "
          f"over 20 mixtures: {spread:.1e}")
    if name == "A":
        Sraw = scatter(E0, H0, V, lam0, U0, device)[0]
        s = [i for i in range(6) if abs(lam0[i] - np.exp(1j*k0)) < TOL]
        ov = abs(np.vdot(U0[:, s[0]], U0[:, s[1]]))
        print(f"A actual solver output: pair overlap {ov:.5f}, "
              f"unitarity defect {defect(Sraw):.5f}")

print("all good")
```

Output:

```
Outer legs (eV): onsite 0.0, hopping -1.0, mutual coupling 1.0
Outer-middle coupling (eV): same cell 0.3, next cell 0.2
Added potential, device cell 1 (eV): [ 0.8  0.  -0.4]
Added potential, device cell 2 (eV): [0.  0.5 0.3]
Mixing angles odd->even (degrees): [15. 45.]
Case A: middle leg onsite -1.14 eV, hopping -0.4 eV
A crossing: cos k = 0.25000, k = 1.31812 1/a, E = -1.50000 eV
A cured velocities at +k (eV a/hbar): 0.96825 1.93649
A band slopes by differences (eV a/hbar): 0.96825 1.93649
A velocities from decay at E+i*eta (eV a/hbar): 0.96825 1.93649
A evanescent |lambda|: 0.35100 2.84900
A mixed J at +k (eV a/hbar): 1.87163 1.49985; 1.49985 1.45237
A mixed overlap G at +k: 1.00000 0.86603; 0.86603 1.00000
A mixed modes, outgoing/incoming flux sums: 1.79204 1.56687 1.51869 1.83949
A unitarity defect: mixed 1.15720, J only 4.4e-16, cured 5.6e-16
A general flux-law residual, mixed: 6.7e-16
A transmission: mixed 2.252593, J only 1.779717
A transmission: cured 1.779717, Green function 1.779716
A cured |S|^2 rows: 0.00094 0.03906 0.95326 0.00675; 0.03906 0.14123 0.02029 0.79943; 0.95326 0.02029 0.00440 0.02206; 0.00675 0.79943 0.02206 0.17177
A J-only |S|^2 rows: 0.02101 0.04652 0.90756 0.02491; 0.04652 0.10624 0.04438 0.80286; 0.90756 0.04438 0.02385 0.02421; 0.02491 0.80286 0.02421 0.14802
A largest |S|^2 change at E +- 1e-4 eV: 5.8e-06; over 20 mixtures: 1.3e-15
A actual solver output: pair overlap 0.77330, unitarity defect 0.44461
Case B: middle leg onsite -1.74 eV, hopping 0.8 eV
B crossing: cos k = 0.25000, k = 1.31812 1/a, E = -1.50000 eV
B cured velocities at +k (eV a/hbar): -1.18341 1.93649
B band slopes by differences (eV a/hbar): -1.18341 1.93649
B velocities from decay at E+i*eta (eV a/hbar): -1.18341 1.93649
B evanescent |lambda|: 0.68051 1.46949
B mixed J at +k (eV a/hbar): 1.72750 1.10607; 1.10607 0.37654
B mixed overlap G at +k: 1.00000 0.86603; 0.86603 1.00000
B mixed modes, outgoing/incoming flux sums: 1.38626 1.87961 0.88323 2.32523
B unitarity defect: mixed 1.32523, J only 1.3e-15, cured 1.6e-15
B general flux-law residual, mixed: 2.7e-15
B transmission: mixed 2.826967, J only 1.819894
B transmission: cured 1.869903, Green function 1.869903
B cured |S|^2 rows: 0.01845 0.01005 0.96688 0.00463; 0.01005 0.09155 0.00594 0.89246; 0.96688 0.00594 0.02147 0.00571; 0.00463 0.89246 0.00571 0.09720
B J-only |S|^2 rows: 0.01528 0.03290 0.94051 0.01132; 0.03290 0.09904 0.00545 0.86261; 0.94051 0.00545 0.01843 0.03562; 0.01132 0.86261 0.03562 0.09045
B largest |S|^2 change at E +- 1e-4 eV: 1.9e-05; over 20 mixtures: 1.6e-15
all good
```
